# Grid error in the tunnelling factor of a thin oxide barrier: verification in Python

```python
"""Result under test: a three-point grid of spacing a replaces the tunnelling
factor exp(-2*kappa*d) by exp(-2*kappa_g*d), kappa_g=(2/a)*asinh(kappa*a/2).
For d=2 nm, barrier 3.15 eV, mass 0.42 m0, a=0.1 nm the ratio is about 1.39.
kappa: continuum decay constant; kappa_g: grid decay constant; d: width.
Energies in eV, lengths in nm, masses in free-electron masses. Potentials
are measured from the electron energy (positive means forbidden).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/(2 m0), eV nm^2
barrier, mass, width, spacing = 3.15, 0.42, 2.0, 0.1
energy_in, mass_si = 0.1, 0.92
steps = round(width / spacing)


def decay(a, potential=barrier, m=mass):
    """Decay constant in 1/nm; a=0 denotes the continuum."""
    kappa = np.sqrt(m * potential / C)
    return kappa if a == 0 else 2 / a * np.arcsinh(kappa * a / 2)


def solved_factor(n, m=mass):
    """Density ratio across n steps, from a boundary-value problem."""
    a = width / n
    size = 4 * n - 1
    bands = np.zeros((3, size))
    bands[0, 1:] = -1
    bands[1] = 2 + barrier * m * a**2 / C
    bands[2, :-1] = -1
    rhs = np.zeros(size)
    rhs[0] = 1
    return solve_banded((1, 1), bands, rhs)[n - 1]**2


def solved_transmission(n, drop=0.0, weight=0.5):
    """Open-lead transmission; weight is the barrier share at end nodes."""
    a = width / n
    t_ox, t_si = C / (mass * a**2), C / (mass_si * a**2)
    left, right = -energy_in, -energy_in - drop
    u = barrier - drop * np.arange(n + 1) / n
    u[0] = weight * u[0] + (1 - weight) * left
    u[-1] = weight * u[-1] + (1 - weight) * right
    angle_l = np.arccos(1 + left / (2 * t_si))
    angle_r = np.arccos(1 + right / (2 * t_si))
    psi_next, psi = np.exp(1j * angle_r), 1.0 + 0j
    for j in range(n, -1, -1):
        t_plus = t_si if j == n else t_ox
        t_minus = t_si if j == 0 else t_ox
        before = ((u[j] + t_plus + t_minus) * psi - t_plus * psi_next) / t_minus
        psi_next, psi = psi, before
    incoming = (psi_next * np.exp(1j * angle_l) - psi) / (2j * np.sin(angle_l))
    return np.sin(angle_r) / (np.sin(angle_l) * abs(incoming)**2)


def rate(a, potential, m):
    """Matching rate: a*t*sin or a*t*sinh of the phase per step."""
    k2 = m * abs(potential) / C
    return C / m * np.sqrt(k2 * (1 + np.sign(potential) * k2 * a**2 / 4))


def exponent(a, drop=0.0):
    return 2 * quad(lambda x: decay(a, barrier - drop * x / width), 0, width)[0]


def opaque_transmission(a, drop=0.0, weight=0.5):
    s_l = rate(a, -energy_in, mass_si)
    s_r = rate(a, -energy_in - drop, mass_si)
    q_l, q_r = rate(a, barrier, mass), rate(a, barrier - drop, mass)
    extra = a * (weight - 0.5) * (barrier + energy_in)
    bottom = ((q_l + extra)**2 + s_l**2) * ((q_r + extra)**2 + s_r**2)
    return 16 * s_l * s_r * q_l * q_r / bottom * np.exp(-exponent(a, drop))


# Main result: boundary-value solution against the derived grid decay.
kappa, kappa_g = decay(0), decay(spacing)
exact, grid = np.exp(-2 * kappa * width), np.exp(-2 * kappa_g * width)
ratio = solved_factor(steps) / exact
assert abs(solved_factor(steps) / grid - 1) < 1e-9
assert 1.385 < ratio < 1.395
assert abs(solved_factor(1280) / exact - 1) < 2e-4  # continuum limit
leading = np.exp(kappa**3 * spacing**2 * width / 12)
errors = {n: solved_factor(n) / exact - 1 for n in (10, 20, 40, 80)}
assert all(e > 0 for e in errors.values())
order = np.log2(np.log1p(errors[40]) / np.log1p(errors[80]))
assert abs(order - 2) < 0.02
coefficient = np.log1p(errors[80]) / (width / 80)**2
assert abs(coefficient / (kappa**3 * width / 12) - 1) < 0.01

# Two cures: a finer grid, or a mass adjusted to this energy.
a_one = brentq(lambda a: 2 * width * (kappa - decay(a)) - np.log(1.01), 1e-3, 0.1)
n_one = int(np.ceil(width / a_one))
assert solved_factor(n_one) / exact < 1.01 < solved_factor(n_one - 1) / exact
mass_grid = mass * 2 * (np.cosh(kappa * spacing) - 1) / (kappa * spacing)**2
assert abs(solved_factor(steps, mass_grid) / exact - 1) < 1e-9

# Full transmission and the treatment of interface nodes.
fine = solved_transmission(1280)
assert abs(fine / opaque_transmission(0) - 1) < 3e-4
full = {w: solved_transmission(steps, weight=w) for w in (0.5, 1.0, 0.0)}
for w, value in full.items():
    assert abs(value / opaque_transmission(spacing, weight=w) - 1) < 1e-6
assert full[1.0] < fine < full[0.5] < full[0.0]

# Oxide field: slowly varying barrier against the full recursion.
drop = 1.0
field_ratio = np.exp(exponent(0, drop) - exponent(spacing, drop))
full_field = solved_transmission(steps, drop) / solved_transmission(1280, drop)
model_field = opaque_transmission(spacing, drop) / opaque_transmission(0, drop)
assert abs(full_field / model_field - 1) < 0.01
field_gain = np.exp(exponent(0) - exponent(0, drop))

# Image energy of a charge in an oxide slab between silicon half-spaces.
eps_ox, eps_si = 2.1, 11.7
coulomb = const.e / (8 * np.pi * const.epsilon_0 * eps_ox) * 1e9  # eV nm
reflect = (eps_ox - eps_si) / (eps_ox + eps_si)


def image_energy(x):
    total = 0.0
    for n in range(80):
        total = total + reflect**(2 * n + 1) * (
            1 / (2 * x + 2 * n * width) + 1 / (2 * (width - x) + 2 * n * width))
        if n:
            total = total + reflect**(2 * n) / (n * width)
    return coulomb * total


def induced(k, x):
    """Induced potential at x from continuity of potential and displacement."""
    e = np.exp(-k * width)
    plus, diff = eps_ox + eps_si, eps_si - eps_ox
    source = -diff * np.array([np.exp(-k * x), np.exp(-k * (width - x))])
    a, b = np.linalg.solve([[plus, diff * e], [diff * e, plus]], source)
    return a * np.exp(-k * x) + b * np.exp(-k * (width - x))


for x in (0.4, 1.0):
    direct = coulomb * quad(induced, 0, 60, args=(x,), limit=200)[0]
    assert abs(direct / image_energy(x) - 1) < 1e-6
x_mid = (np.arange(20000) + 0.5) * width / 20000
lowered = np.maximum(barrier + image_energy(x_mid), 0)
image_gain = np.exp(2 * width * (kappa - np.mean(decay(0, lowered))))

# Two-band oxide dispersion, checked by diagonalization at imaginary k.
gap = 9.0
kappa_two = kappa * np.sqrt(1 - barrier / gap)
coupling = np.sqrt(gap * C / mass)
levels = np.linalg.eigvals(np.array([[gap, 1j * coupling * kappa_two],
                                     [1j * coupling * kappa_two, 0]]))
assert min(abs(levels - (gap - barrier))) < 1e-9
k_small = 1e-2
top = np.linalg.eigvalsh([[gap, coupling * k_small], [coupling * k_small, 0]])[-1]
assert abs((top - gap) / (C * k_small**2 / mass) - 1) < 1e-3
two_band_gain = np.exp(2 * width * (kappa - kappa_two))

thermal = const.k * 300 / const.e
thermal_gain = np.exp(2 * width * (kappa - decay(0, barrier - thermal)))
thin_gain = np.exp(2 * kappa * 0.1)

print(f"Barrier height: {barrier:.2f} eV")
print(f"Oxide mass: {mass:.2f} m0")
print(f"Barrier width: {width:.1f} nm")
print(f"Grid spacing: {spacing:.1f} nm; steps: {steps}")
print(f"hbar^2/(2 m0): {C:.7f} eV nm^2")
print(f"Continuum kappa: {kappa:.5f} 1/nm")
print(f"kappa*a: {kappa * spacing:.5f} (dimensionless)")
print(f"Grid kappa_g: {kappa_g:.5f} 1/nm")
print(f"Continuum exponent 2*kappa*d: {2 * kappa * width:.4f}")
print(f"Grid exponent 2*kappa_g*d: {2 * kappa_g * width:.4f}")
print(f"Exponent difference: {2 * (kappa - kappa_g) * width:.4f}")
print(f"Continuum exponential factor: {exact:.4e}")
print(f"Grid exponential factor: {solved_factor(steps):.4e}")
print(f"Ratio grid/continuum: {ratio:.4f}")
print(f"Overestimate: {100 * (ratio - 1):.1f} percent")
print(f"Leading-order overestimate: {100 * (leading - 1):.1f} percent")
for n, error in errors.items():
    print(f"Overestimate at a={width / n:.3f} nm: {100 * error:.2f} percent")
print(f"Observed order of logarithmic error: {order:.3f}")
print(f"Spacing for 1 percent error: {a_one:.5f} nm")
print(f"Smallest number of steps below 1 percent: {n_one}")
print(f"Adjusted grid mass: {mass_grid:.5f} m0")
print(f"Incident normal energy: {energy_in:.2f} eV")
print(f"Silicon normal mass: {mass_si:.2f} m0")
print(f"Full transmission, fine grid: {fine:.4e}")
print(f"Full transmission, mean end nodes: {full[0.5]:.4e}")
print(f"Full ratio, mean end nodes: {full[0.5] / fine:.4f}")
print(f"Full ratio, full-barrier end nodes: {full[1.0] / fine:.4f}")
print(f"Full ratio, silicon-potential end nodes: {full[0.0] / fine:.4f}")
print(f"Oxide voltage drop: {drop:.1f} V")
print(f"Oxide field: {drop / width * 10:.1f} MV/cm")
print(f"Exponential grid ratio with field: {field_ratio:.4f}")
print(f"Full grid ratio with field: {full_field:.4f}")
print(f"Field changes exponential factor by: {field_gain:.2f} times")
print(f"Oxide fast relative permittivity: {eps_ox:.1f}")
print(f"Silicon relative permittivity: {eps_si:.1f}")
print(f"Image energy at mid-oxide: {image_energy(width / 2):.4f} eV")
print(f"Image force changes factor by: {image_gain:.2f} times")
print(f"Two-band oxide gap: {gap:.1f} eV")
print(f"Two-band kappa: {kappa_two:.4f} 1/nm")
print(f"Two-band dispersion changes factor by: {two_band_gain:.1f} times")
print(f"Thermal energy at 300 K: {thermal:.5f} eV")
print(f"Thermal energy changes factor by: {thermal_gain:.3f} times")
print(f"Thinning by 0.1 nm changes factor by: {thin_gain:.3f} times")
print("PASS")
```

Output:

```
Barrier height: 3.15 eV
Oxide mass: 0.42 m0
Barrier width: 2.0 nm
Grid spacing: 0.1 nm; steps: 20
hbar^2/(2 m0): 0.0380998 eV nm^2
Continuum kappa: 5.89276 1/nm
kappa*a: 0.58928 (dimensionless)
Grid kappa_g: 5.81066 1/nm
Continuum exponent 2*kappa*d: 23.5710
Grid exponent 2*kappa_g*d: 23.2427
Exponent difference: 0.3284
Continuum exponential factor: 5.7974e-11
Grid exponential factor: 8.0509e-11
Ratio grid/continuum: 1.3887
Overestimate: 38.9 percent
Leading-order overestimate: 40.6 percent
Overestimate at a=0.200 nm: 227.64 percent
Overestimate at a=0.100 nm: 38.87 percent
Overestimate at a=0.050 nm: 8.81 percent
Overestimate at a=0.025 nm: 2.15 percent
Observed order of logarithmic error: 1.990
Spacing for 1 percent error: 0.01709 nm
Smallest number of steps below 1 percent: 118
Adjusted grid mass: 0.43230 m0
Incident normal energy: 0.10 eV
Silicon normal mass: 0.92 m0
Full transmission, fine grid: 1.3063e-11
Full transmission, mean end nodes: 1.6630e-11
Full ratio, mean end nodes: 1.2731
Full ratio, full-barrier end nodes: 0.4623
Full ratio, silicon-potential end nodes: 4.9264
Oxide voltage drop: 1.0 V
Oxide field: 5.0 MV/cm
Exponential grid ratio with field: 1.2916
Full grid ratio with field: 1.1872
Field changes exponential factor by: 7.27 times
Oxide fast relative permittivity: 2.1
Silicon relative permittivity: 11.7
Image energy at mid-oxide: -0.1810 eV
Image force changes factor by: 13.83 times
Two-band oxide gap: 9.0 eV
Two-band kappa: 4.7509 1/nm
Two-band dispersion changes factor by: 96.3 times
Thermal energy at 300 K: 0.02585 eV
Thermal energy changes factor by: 1.102 times
Thinning by 0.1 nm changes factor by: 3.250 times
PASS
```
